# Permittivity of a rigid-molecule liquid from the charge structure factor: test program

```python
"""
Permittivity of a rigid-molecule liquid from atomic charges and positions.
Result under test:  x(k) = 4 pi beta <|rho_k|^2> / (V k^2)  ->  1 - 1/eps
as k -> 0 through nonzero reciprocal vectors of the periodic box.
rho_k = sum_i q_i exp(i k.r_i), V = volume, beta = 1/(k_B T), eps = permittivity.
Internal units: length nm, energy k_B T; charges are scaled so that two of
them interact as q1*q2/r. Each molecule has a Lennard-Jones core and two
opposite charges held at a fixed distance. Ewald sums, conducting boundary.
Independent checks: direct image sums, applied fields, dipole fluctuations.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.special import erfc

rng = np.random.default_rng(12345)

# ---------------- model parameters ----------------
temperature = 300.0      # K
n_mol = 100
density = 11.0           # molecules per nm^3
sigma = 0.40             # nm, core diameter
well_kelvin = 250.0      # K, core well depth / k_B
charge = 0.25            # elementary charges
bond = 0.12              # nm, distance between the two charges

kT = sc.k * temperature
bjerrum = sc.e**2 / (4 * np.pi * sc.epsilon_0 * kT) * 1e9   # nm
Q = charge * np.sqrt(bjerrum)
mu = Q * bond
box = (n_mol / density) ** (1 / 3)
volume = box**3
q = np.repeat([Q, -Q], n_mol)
q_complex = q.astype(complex)
three_y = 4 * np.pi * density * mu**2 / 3

# ---------------- Ewald set-up ----------------
kn = np.array([n for n in itertools.product(range(-4, 5), repeat=3)
               if n > (0, 0, 0) and sum(j * j for j in n) <= 24])
n2 = (kn**2).sum(axis=1)
kvec = 2 * np.pi / box * kn
k2 = (kvec**2).sum(axis=1)
alpha = 5.6 / box
k_green = (8 * np.pi / volume * np.exp(-k2 / (4 * alpha**2)) / k2 * kvec.T)
first_x = int(np.where((kn == [1, 0, 0]).all(axis=1))[0][0])

# Pair forces are tabulated against squared distance in box units.
bins = 100000
table_scale = bins / 0.75
s2_grid = (np.arange(bins + 1) + 0.5) / table_scale
r_grid = box * np.sqrt(s2_grid)
inside = s2_grid < 0.25
coulomb_table = np.where(inside, box * (
    erfc(alpha * r_grid) / r_grid**3
    + 2 * alpha / np.sqrt(np.pi) * np.exp(-(alpha * r_grid)**2) / r_grid**2), 0.0)
six = (sigma / r_grid) ** 6
core_table = np.where(inside, box * 24 * well_kelvin / temperature
                      * (2 * six**2 - six) / r_grid**2, 0.0)
coulomb_table[0] = core_table[0] = 0.0


def pair_sum(s, weight, table):
    """Sum over j of weight_j * table(r_ij) * (s_i - s_j), nearest images."""
    diffs, s2 = [], 0.0
    for x in s:
        dx = x[:, None] - x
        dx -= np.rint(dx)
        diffs.append(dx)
        s2 = s2 + dx * dx
    g = table.take((s2 * table_scale).astype(np.intp))
    if weight is not None:
        g *= weight
    return np.array([np.einsum('ij,ij->i', g, dx) for dx in diffs])


def plane_waves(s):
    """exp(i k.r) for every listed k and every atom; s = r / box."""
    e = np.exp(2j * np.pi * s)
    p = np.ones((9,) + s.shape, dtype=complex)
    for n in range(1, 5):
        p[n] = p[n - 1] * e
        p[-n] = p[n].conj()
    return p[kn[:, 0], 0] * p[kn[:, 1], 1] * p[kn[:, 2], 2]


def coulomb(s):
    """Ewald forces on the charges, and rho_k.
    The force inside a rigid molecule acts along its axis and does no work."""
    waves = plane_waves(s)
    rho = waves @ q_complex
    recip = ((k_green * rho.conj()) @ waves).imag
    return q * (recip + pair_sum(s, q, coulomb_table)), rho


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def atoms(c, u):
    return np.concatenate([c + 0.5 * bond * u, c - 0.5 * bond * u], axis=1) / box


def molecule_forces(c, u, e_uniform, e_wave):
    s = atoms(c, u)
    f, rho = coulomb(s)
    if e_uniform or e_wave:
        f[2] += q * e_uniform
        f[0] += q * e_wave * np.sin(2 * np.pi * s[0])
    torque = 0.5 * bond * cross(u, f[:, :n_mol] - f[:, n_mol:])
    force = f[:, :n_mol] + f[:, n_mol:] + pair_sum(c / box, None, core_table)
    return force, torque, rho


# Thermal move and turn per time step fix the fictitious masses.
v_thermal, w_thermal = 0.01 * sigma, 0.07
keep = np.exp(-0.03)
noise = np.sqrt(1 - keep**2)


def drift(c, u, v, w, h):
    c = c + h * v
    speed = np.sqrt((w * w).sum(axis=0)) + 1e-300
    u = u * np.cos(h * speed) + cross(w, u) * (np.sin(h * speed) / speed)
    return c, u / np.sqrt((u * u).sum(axis=0))


def simulate(state, steps, e_uniform=0.0, e_wave=0.0):
    """Langevin dynamics of rigid linear molecules; returns state and records."""
    c, u, v, w = state
    rhos = np.empty((steps, len(kn)), dtype=complex)
    dipoles = np.empty((steps, 3))
    heat = np.empty((steps, 3))
    force, torque, rho = molecule_forces(c, u, e_uniform, e_wave)
    for t in range(steps):
        v = v + 0.5 * v_thermal**2 * force
        w = w + 0.5 * w_thermal**2 * torque
        c, u = drift(c, u, v, w, 0.5)
        v = keep * v + noise * v_thermal * rng.standard_normal(v.shape)
        w = keep * w + noise * w_thermal * rng.standard_normal(w.shape)
        w = w - u * (u * w).sum(axis=0)
        c, u = drift(c, u, v, w, 0.5)
        force, torque, rho = molecule_forces(c, u, e_uniform, e_wave)
        v = v + 0.5 * v_thermal**2 * force
        w = w + 0.5 * w_thermal**2 * torque
        rhos[t] = rho
        dipoles[t] = mu * u.sum(axis=1)
        heat[t] = ((v * v).sum() / (3 * n_mol * v_thermal**2),
                   (w * w).sum() / (2 * n_mol * w_thermal**2),
                   (torque * torque).sum() / n_mol)
    return (c, u, v, w), rhos, dipoles, heat


def random_axes():
    u = rng.standard_normal((3, n_mol))
    return u / np.sqrt((u * u).sum(axis=0))


def jackknife(block_means, estimator):
    b = len(block_means)
    total = block_means.sum(axis=0)
    leave = np.array([estimator((total - m) / (b - 1)) for m in block_means])
    error = np.sqrt((b - 1) * ((leave - leave.mean(axis=0))**2).mean(axis=0))
    return estimator(total / b), error


def blocks(data, count):
    return data.reshape((count, -1) + data.shape[1:]).mean(axis=1)


# ---------------- equilibrate ----------------
grid = np.array(list(itertools.product(range(5), repeat=3))).T * box / 5
c0 = grid[:, rng.permutation(125)[:n_mol]].astype(float)
u0 = random_axes()
w0 = w_thermal * rng.standard_normal((3, n_mol))
w0 -= u0 * (u0 * w0).sum(axis=0)
state = (c0, u0, v_thermal * rng.standard_normal((3, n_mol)), w0)
state = simulate(state, 400)[0]

# ---------------- test: Ewald against a direct sum over images ----------------
c, u = state[:2]
f_ewald = coulomb(atoms(c, u))[0]
net = f_ewald[:, :n_mol] + f_ewald[:, n_mol:]
twist = 0.5 * bond * cross(u, f_ewald[:, :n_mol] - f_ewald[:, n_mol:])
rel = c - c[:, :1]
rel -= box * np.rint(rel / box)
pos = atoms(rel, u) * box
cells = 12
shifts = np.arange(-cells, cells + 1) * box
site_force = []
for sign in (1, -1):
    target = sign * 0.5 * bond * u[:, 0]
    field = np.zeros(3)
    y = (target[1] - pos[1]) - shifts[:, None]
    z = (target[2] - pos[2]) - shifts[:, None]
    for shift in shifts:
        x = target[0] - pos[0] - shift
        r2 = x**2 + (y**2)[:, None, :] + (z**2)[None, :, :]
        with np.errstate(divide='ignore'):
            g = q / (r2 * np.sqrt(r2))
        if shift == 0:
            g[cells, cells, [0, n_mol]] = 0.0
        field += [(g.sum(axis=(0, 1)) * x).sum(),
                  (g.sum(axis=1) * y).sum(), (g.sum(axis=0) * z).sum()]
    # A cubic cluster in vacuum has a depolarizing field; the conductor removes it.
    field += 4 * np.pi * mu * u.sum(axis=1) / (3 * volume)
    site_force.append(sign * Q * field)
net_direct = site_force[0] + site_force[1]
twist_direct = 0.5 * bond * np.cross(u[:, 0], site_force[0] - site_force[1])
force_error = (np.linalg.norm(net[:, 0] - net_direct)
               / np.sqrt((net**2).sum(axis=0).mean()))
twist_error = (np.linalg.norm(twist[:, 0] - twist_direct)
               / np.sqrt((twist**2).sum(axis=0).mean()))
assert force_error < 0.02 and twist_error < 0.02, (force_error, twist_error)

# ---------------- test: uncorrelated molecules give x = 3y ----------------
to_x = 4 * np.pi / (volume * k2)
gas = []
for _ in range(400):
    s = atoms(box * rng.random((3, n_mol)), random_axes())
    gas.append((to_x * np.abs(plane_waves(s) @ q_complex)**2)[n2 == 1].mean())
x_gas = np.mean(gas)
assert abs(x_gas / three_y - 1) < 0.15     # about five standard errors

# ---------------- field-free run: structure factor and dipoles ----------------
steps_free, blocks_free = 4800, 12
state, rhos, dipoles, heat = simulate(state, steps_free)
temp_move, temp_turn, torque2 = heat.mean(axis=0)
assert abs(temp_move - 1) < 0.05 and abs(temp_turn - 1) < 0.05
x_all = to_x * np.abs(rhos)**2
shells = np.unique(n2)
x_shell = np.array([x_all[:, n2 == m].mean(axis=1) for m in shells]).T
x_blocks = blocks(x_shell, blocks_free)
x_mean, x_err = jackknife(x_blocks, lambda a: a)
k_shell = 2 * np.pi / box * np.sqrt(shells)
counts = np.array([(n2 == m).sum() for m in shells])
small = shells <= 5
wide = shells <= 8


def log_fit(a):
    p = np.polyfit(k_shell[small]**2, np.log(a[small]), 1, w=np.sqrt(counts[small]))
    return np.exp(p[-1])


def quadratic_fit(a):
    weight = np.sqrt(counts[wide]) / x_mean[wide]
    return np.polyfit(k_shell[wide]**2, a[wide], 2, w=weight)[-1]


x0, x0_err = jackknife(x_blocks, log_fit)
xq, xq_err = jackknife(x_blocks, quadratic_fit)
eps_k, eps_k_err = jackknife(x_blocks, lambda a: 1 / (1 - log_fit(a)))
m2_blocks = blocks((dipoles**2).sum(axis=1), blocks_free)
eps_m, eps_m_err = jackknife(m2_blocks, lambda a: 1 + 4 * np.pi * a / (3 * volume))

# ---------------- test: atoms wrapped singly into the box ----------------
s = atoms(state[0], state[1])
wrapped = s % 1.0
rho_wrapped = np.exp(1j * kvec @ (box * wrapped)) @ q_complex
assert np.allclose(rho_wrapped, rhos[-1], atol=1e-7)
unit = charge / Q
dip_whole = unit * dipoles[-1]
dip_wrapped = unit * box * (wrapped @ q)
assert np.linalg.norm(dip_whole - dip_wrapped) > 0.1 * charge * box

# ---------------- run with applied fields: response from its definition --------
e_uniform, e_wave = 0.4 / mu, 0.8 / mu
steps_field, blocks_field = 1600, 8
state = simulate(state, 200, e_uniform, e_wave)[0]
_, rhos_f, dipoles_f, _ = simulate(state, steps_field, e_uniform, e_wave)
eps_f, eps_f_err = jackknife(blocks(dipoles_f[:, 2], blocks_field),
                             lambda a: 1 + 4 * np.pi * a / (volume * e_uniform))
k_min = 2 * np.pi / box
x_wave, x_wave_err = jackknife(
    blocks(rhos_f[:, first_x].real, blocks_field),
    lambda a: -8 * np.pi * a / (volume * k_min * e_wave))
# Langevin saturation: relative loss 3 a^2 / 5 at mean alignment a.
align_u = dipoles_f[:, 2].mean() / (n_mol * mu)
align_w = x_wave * e_wave / (4 * np.pi * density * mu)
saturation = 0.6 * (align_u**2 + 0.5 * align_w**2)
allow_eps = 2 * saturation * (eps_f - 1)     # factor 2 for collective feedback
allow_x = allow_eps / eps_f**2

# ---------------- comparisons (four standard errors plus saturation) ----------
x_f, x_f_err = 1 - 1 / eps_f, eps_f_err / eps_f**2
assert x0_err < 0.06 and x_f_err < 0.03      # the comparisons have force
assert abs(x0 - x_f) < 4 * np.hypot(x0_err, x_f_err) + allow_x
assert abs(eps_m - eps_f) < 4 * np.hypot(eps_m_err, eps_f_err) + allow_eps
assert abs(x_wave - x_mean[0]) < 4 * np.hypot(x_wave_err, x_err[0]) + allow_x
assert abs(x0 - xq) < 4 * xq_err
assert eps_f - (1 + x0) > 4 * np.hypot(eps_f_err, x0_err)   # x is not eps - 1
peak = int(np.argmax(x_mean))
assert x_mean[peak] - 4 * x_err[peak] > 1                  # overscreening

# ---------------- sizes of neglected effects ----------------
polarizability = 0.006                       # nm^3, rough
cm = 4 * np.pi * density * polarizability / 3
eps_electronic = (1 + 2 * cm) / (1 - cm)
mass_u, gyration = 60.0, 0.15                # u and nm, rough
inertia = mass_u * sc.atomic_mass * (gyration * 1e-9)**2
quantum = sc.hbar**2 * torque2 / (24 * inertia * kT)

debye = 1e-21 / sc.c                         # C m
print(f"temperature {temperature:.0f} K, molecules {n_mol}, density {density:.1f} nm^-3")
print(f"core diameter {sigma:.2f} nm, well depth {well_kelvin:.0f} K")
print(f"charges +/-{charge:.2f} e, separation {bond:.2f} nm")
print(f"dipole {charge*bond:.4f} e nm = {charge*bond*sc.e*1e-9/debye:.3f} D")
print(f"box edge {box:.4f} nm, smallest k {k_min:.4f} nm^-1")
print(f"vacuum Bjerrum length {bjerrum:.3f} nm")
print(f"steps: field-free {steps_free}, with fields {steps_field}")
print(f"Ewald vs direct sum, relative error: force {force_error:.1e}, torque {twist_error:.1e}")
print(f"kinetic T / set T: translation {temp_move:.4f}, rotation {temp_turn:.4f}")
print(f"uncorrelated molecules: 3y = {three_y:.4f}, sampled x = {x_gas:.4f}")
print("shell n^2, k (nm^-1), vectors (k and -k as one), x(k), standard error")
for i in np.where(wide)[0]:
    print(f"  {shells[i]:2d}  {k_shell[i]:7.3f}  {counts[i]:3d}  {x_mean[i]:.4f}  {x_err[i]:.4f}")
print(f"largest x(k) {x_mean[peak]:.3f} +/- {x_err[peak]:.3f} at k = {k_shell[peak]:.2f} nm^-1")
print(f"eps(k) there {1/(1-x_mean[peak]):.3f}")
print(f"x(0), line in ln x, n^2 <= 5: {x0:.4f} +/- {x0_err:.4f}")
print(f"x(0), quadratic in k^2, n^2 <= 8: {xq:.4f} +/- {xq_err:.4f}")
print(f"eps from extrapolation: {eps_k:.3f} +/- {eps_k_err:.3f}")
print(f"eps^2 times error of x(0): {eps_k**2*x0_err:.3f}")
print(f"eps from dipole fluctuations: {eps_m:.3f} +/- {eps_m_err:.3f}")
print(f"eps from uniform applied field: {eps_f:.3f} +/- {eps_f_err:.3f}")
print(f"1 - 1/eps from uniform field: {x_f:.4f} +/- {x_f_err:.4f}")
print(f"x(k_min) from applied wave: {x_wave:.4f} +/- {x_wave_err:.4f}")
volt_per_nm = kT / (sc.e * charge * bond)
print(f"uniform field {0.4*volt_per_nm*10:.3f} MV/cm, wave amplitude {0.8*volt_per_nm*10:.3f} MV/cm")
print(f"estimated saturation of the response {100*saturation:.2f} percent")
print(f"allowance for saturation: eps {allow_eps:.3f}, x {allow_x:.4f}")
print(f"correlation factors: G = {(eps_m-1)/three_y:.3f}, G_L = {x0/three_y:.3f}")
print(f"ratio G/G_L = {(eps_m-1)/x0:.3f}")
print("dipole of last frame, whole molecules (e nm):", np.round(dip_whole, 3))
print("dipole of last frame, wrapped atoms (e nm):", np.round(dip_wrapped, 3))
print(f"rough polarizability {polarizability:.3f} nm^3 gives electronic eps {eps_electronic:.3f}")
print(f"rough mass {mass_u:.0f} u, gyration radius {gyration:.2f} nm")
print(f"mean squared torque {torque2:.2f} (k_B T)^2")
print(f"torque term of the quantum rotational free-energy shift (free-rotor term not included) {quantum:.1e} k_B T per molecule")
print("checks complete")
```

It prints:

```
temperature 300 K, molecules 100, density 11.0 nm^-3
core diameter 0.40 nm, well depth 250 K
charges +/-0.25 e, separation 0.12 nm
dipole 0.0300 e nm = 1.441 D
box edge 2.0871 nm, smallest k 3.0105 nm^-1
vacuum Bjerrum length 55.700 nm
steps: field-free 4800, with fields 1600
Ewald vs direct sum, relative error: force 9.4e-04, torque 1.0e-03
kinetic T / set T: translation 0.9939, rotation 0.9878
uncorrelated molecules: 3y = 2.3098, sampled x = 2.2043
shell n^2, k (nm^-1), vectors (k and -k as one), x(k), standard error
   1    3.011    3  0.7964  0.0257
   2    4.258    6  0.8278  0.0148
   3    5.214    4  0.8924  0.0180
   4    6.021    3  0.9513  0.0270
   5    6.732   12  0.9917  0.0101
   6    7.374   12  1.0151  0.0166
   8    8.515    6  1.1672  0.0210
largest x(k) 2.275 +/- 0.048 at k = 14.75 nm^-1
eps(k) there -0.784
x(0), line in ln x, n^2 <= 5: 0.7459 +/- 0.0146
x(0), quadratic in k^2, n^2 <= 8: 0.7558 +/- 0.0241
eps from extrapolation: 3.936 +/- 0.225
eps^2 times error of x(0): 0.227
eps from dipole fluctuations: 5.440 +/- 0.277
eps from uniform applied field: 4.949 +/- 0.188
1 - 1/eps from uniform field: 0.7979 +/- 0.0077
x(k_min) from applied wave: 0.8798 +/- 0.0219
uniform field 3.447 MV/cm, wave amplitude 6.894 MV/cm
estimated saturation of the response 3.43 percent
allowance for saturation: eps 0.271, x 0.0111
correlation factors: G = 1.922, G_L = 0.323
ratio G/G_L = 5.953
dipole of last frame, whole molecules (e nm): [0.123 0.115 0.131]
dipole of last frame, wrapped atoms (e nm): [-0.399 -0.407 -0.391]
rough polarizability 0.006 nm^3 gives electronic eps 2.146
rough mass 60 u, gyration radius 0.15 nm
mean squared torque 2.44 (k_B T)^2
torque term of the quantum rotational free-energy shift (free-rotor term not included) 1.2e-04 k_B T per molecule
checks complete
```
